# How Far a 10 MV/cm Field Shifts the MgO Sublattices

A macroscopic field of 10 MV/cm inside magnesium oxide displaces the magnesium sublattice relative to the oxygen sublattice by about 0.035 Å, or 1.6% of the Mg–O distance. The formula is

\[
u=\frac{Z^*eE}{\mu\,\omega_{\rm TO}^2},\qquad
\mu=\frac{m_{\rm Mg}m_{\rm O}}{m_{\rm Mg}+m_{\rm O}},\qquad
\omega_{\rm TO}=2\pi c\,\tilde\nu .
\]

Here \(Z^*=1.96\) is the Born charge number, \(\tilde\nu=400\ \mathrm{cm^{-1}}\) is the wavenumber of the transverse optical (TO) vibration, and \(e>0\) is the elementary charge. The displacement \(u\) is that of Mg minus that of O, positive along \(E\). The crystal is taken as perfect, its cell as fixed, and its response as linear.

## The estimate

Treat the two sublattices as two masses joined by a spring. The field pulls Mg forward and O backward, each with the force

\[
Z^*eE=1.96\,(1.602\times10^{-19}\ \mathrm C)(10^9\ \mathrm{V/m})
=3.14\times10^{-10}\ \mathrm N .
\]

The vibration frequency gives the spring constant. With masses of 24.305 u and 15.999 u, the reduced mass is 9.648 u, or \(1.602\times10^{-26}\) kg. The angular frequency is \(7.535\times10^{13}\) rad/s, so

\[
k=\mu\omega_{\rm TO}^2
=(1.602\times10^{-26})(7.535\times10^{13})^2\ \mathrm{N/m}
=90.95\ \mathrm{N/m}.
\]

Balancing the forces gives

\[
u=\frac{3.140\times10^{-10}\ \mathrm N}{90.95\ \mathrm{N/m}}
=3.453\times10^{-12}\ \mathrm m\approx0.035\ \text{Å}.
\]

The shift is small because the spring is stiff on the atomic scale. In atomic-scale units the force is about 0.2 eV/Å and the spring constant about 5.7 eV/Å\(^2\). Since \(u\propto\tilde\nu^{-2}\), a 1% error in the wavenumber changes the shift by about 2%.

The estimate leaves two questions open. Why is the force set by the Born charge and the macroscopic field, although an ion feels a different local field? And why does the transverse frequency, not the longitudinal one, supply the spring constant?

## Derivation from one energy function

Let \(V\) be the volume of one MgO formula unit and \(P\) the polarization. At fixed macroscopic field, use the energy per formula unit \(F(u,E)\) whose derivatives are

\[
f=-\frac{\partial F}{\partial u},\qquad
VP=-\frac{\partial F}{\partial E},
\]

where \(f\) is the force conjugate to \(u\). The electrons are assumed to follow the ions and the field without delay. Inversion symmetry forbids terms linear in \(u\) or \(E\) alone. To second order, for \(u\) parallel to \(E\),

\[
F=\tfrac12ku^2-Z^*e\,uE-\tfrac12\varepsilon_0(\varepsilon_\infty-1)VE^2 .
\]

Cubic symmetry makes each coefficient independent of direction. Differentiation gives

\[
P=\frac{Z^*e\,u}{V}+\varepsilon_0(\varepsilon_\infty-1)E,
\qquad
f=-ku+Z^*eE .
\]

The first equation defines the Born charge: it is \(V\,\partial P/\partial u\) at zero macroscopic field, including the electronic polarization that accompanies the ions. The second shows that the same number gives the force per unit macroscopic field, because both come from the mixed term in \(F\).

The force on Mg is \(f\) and that on O is \(-f\), since a uniform translation costs no energy and the cell is neutral. Thus

\[
\ddot u=\ddot x_{\rm Mg}-\ddot x_{\rm O}
=\frac{f}{m_{\rm Mg}}+\frac{f}{m_{\rm O}}=\frac f\mu,
\]

and therefore

\[
\mu\ddot u=-ku+Z^*eE .
\]

To identify \(k\), consider a long-wavelength vibration with wavevector \(\mathbf q\), neglecting retardation. The field is then the gradient of a potential, so \(\mathbf E\) is parallel to \(\mathbf q\). Without free charge, \(\mathbf q\cdot(\varepsilon_0\mathbf E+\mathbf P)=0\). In a transverse vibration the ions move perpendicular to \(\mathbf q\), so their displacement contributes nothing to \(\mathbf q\cdot\mathbf P\). What remains is \(\varepsilon_0\varepsilon_\infty\,\mathbf q\cdot\mathbf E=0\), hence \(\mathbf E=0\). The equation of motion becomes \(\mu\ddot u=-ku\), and \(k=\mu\omega_{\rm TO}^2\). Setting \(\ddot u=0\) in a static field gives the stated formula.

If the centre of mass is held at rest, \(m_{\rm Mg}x_{\rm Mg}+m_{\rm O}x_{\rm O}=0\). Together with \(x_{\rm Mg}-x_{\rm O}=u\), this gives

\[
x_{\rm Mg}=\frac{m_{\rm O}}{m_{\rm Mg}+m_{\rm O}}u=0.0137\ \text{Å},
\qquad
x_{\rm O}=-\frac{m_{\rm Mg}}{m_{\rm Mg}+m_{\rm O}}u=-0.0208\ \text{Å}.
\]

## Where the local field has gone

A point-dipole model shows how the local field enters. Let the ions carry charges \(\pm q\), let a short-range spring \(K\) join the sublattices, and let \(\alpha\) be the summed polarizability of the two ions.

Draw a sphere around an ion. The polarized medium outside leaves a surface charge on the sphere, whose field at the centre is

\[
\frac{1}{4\pi\varepsilon_0}\int P\cos^2\theta\,d\Omega=\frac{P}{3\varepsilon_0}.
\]

Dipoles inside the sphere contribute a field proportional to \(\sum(3x^2-r^2)/r^5\). Around either kind of site, cubic symmetry makes the sum of \(x^2\) over each shell equal to one third of the sum of \(r^2\), so this contribution vanishes. Hence

\[
E_{\rm loc}=E+\frac{P}{3\varepsilon_0},\qquad
VP=qu+\alpha E_{\rm loc}.
\]

Define \(s=\alpha/(3\varepsilon_0V)\). Eliminating \(P\) gives

\[
(1-s)E_{\rm loc}=E+\frac{qu}{3\varepsilon_0V}.
\]

The force \(-Ku+qE_{\rm loc}\) becomes

\[
f=-\left[K-\frac{q^2}{3\varepsilon_0V(1-s)}\right]u+\frac{q}{1-s}E .
\]

At \(E=0\), the polarization is

\[
VP=qu+\frac{s}{1-s}qu=\frac{q}{1-s}u .
\]

So \(Z^*e=q/(1-s)\), the same factor that multiplies \(E\) in the force, and the bracket is \(k\). The local field has raised the charge from \(q\) to \(Z^*e\) and softened the spring from \(K\) to \(k\). Both effects are already contained in the two input quantities.

A numerical case uses \(q=1.20e\), \(K=215\) N/m and \(s=0.404\), with the MgO masses and cell volume. The Born charge is \(1.20e/0.596=2.01e\), and the softening is about 125 N/m, which leaves \(k\approx90\) N/m. These are model parameters chosen to lie near MgO.

The motion of both masses was followed from rest after the 10 MV/cm field was switched on, with the dipoles solved self-consistently at each instant. Its period corresponds to 397.5 cm\(^{-1}\). Inserting that frequency and the model's Born charge in the formula gives 0.03593 Å; solving the model directly for zero force also gives 0.03593 Å.

Adding a Lorentz field to the Born-charge force would count it twice. In MgO the force would grow by \(E_{\rm loc}/E=(\varepsilon_s+2)/3\), where \(\varepsilon_s\) is the static permittivity found below, and, with the polarization left at its correct value, the shift would come out as 0.133 Å. Fed back self-consistently, the extra field would outgrow the restoring force, because \((\varepsilon_s-\varepsilon_\infty)/3>1\), and no stable shift would exist.

## The same displacement in the permittivity

With a rough lattice constant of 4.21 Å, the formula-unit volume is \(V=(4.21\ \text{Å})^3/4=18.65\ \text{Å}^3\). The ionic polarization is

\[
P_{\rm ion}=\frac{Z^*eu}{V}
=\frac{(3.140\times10^{-19}\ \mathrm C)(3.453\times10^{-12}\ \mathrm m)}
{18.65\times10^{-30}\ \mathrm{m^3}}
=0.0581\ \mathrm{C/m^2},
\]

or 5.81 µC/cm\(^2\). With \(\varepsilon_\infty=3.0\), a rough value, the direct electronic term \(\varepsilon_0(\varepsilon_\infty-1)E\) is 1.77 µC/cm\(^2\). Dividing \(P_{\rm ion}\) by \(\varepsilon_0E\) gives the ionic permittivity,

\[
\varepsilon_s-\varepsilon_\infty
=\frac{(Z^*e)^2}{\varepsilon_0V\mu\omega_{\rm TO}^2}=6.56,
\qquad \varepsilon_s=9.56 .
\]

A displacement of less than two percent of a bond thus supplies about two thirds of the static permittivity.

In a longitudinal vibration, ionic motion and field are both parallel to \(\mathbf q\), and the displacement field \(D=\varepsilon_0E+P\) vanishes:

\[
0=\varepsilon_0\varepsilon_\infty E+\frac{Z^*eu}{V}
\quad\Longrightarrow\quad
E=-\frac{Z^*eu}{\varepsilon_0\varepsilon_\infty V}.
\]

Substitution in the equation of motion adds a restoring force:

\[
\mu\omega_{\rm LO}^2=k+\frac{(Z^*e)^2}{\varepsilon_0\varepsilon_\infty V}
=k\left(1+\frac{\varepsilon_s-\varepsilon_\infty}{\varepsilon_\infty}\right)
=k\,\frac{\varepsilon_s}{\varepsilon_\infty}.
\]

The longitudinal wavenumber is therefore \(400\sqrt{9.56/3.0}\approx714\ \mathrm{cm^{-1}}\).

This frequency belongs to a problem posed at fixed \(D\). Solving \(D=\varepsilon_0\varepsilon_\infty E+Z^*eu/V\) for \(E\) and inserting it in the static force balance gives

\[
u=\frac{Z^*e}{\mu\omega_{\rm LO}^2}\,\frac{D}{\varepsilon_0\varepsilon_\infty}.
\]

With \(D=\varepsilon_0\varepsilon_sE\), the factor \(\varepsilon_s/\varepsilon_\infty\) cancels and the original result returns. Combining the longitudinal frequency with the internal field \(E\) instead would give 0.0108 Å.

The location of the field matters too. If 10 MV/cm were a vacuum field normal to an MgO slab, continuity of \(D\) would reduce the internal field by \(\varepsilon_s\), and the shift would be 0.0036 Å.

## Slow, fast and sudden fields

For an internal field \(E\cos\omega t\), the steady undamped solution is

\[
u(t)=\frac{Z^*eE}{\mu(\omega_{\rm TO}^2-\omega^2)}\cos\omega t .
\]

The static result applies when \(\omega\ll\omega_{\rm TO}\). Here \(\omega_{\rm TO}/2\pi\) is about 12 THz, so a gigahertz gate signal is slow. Far above the resonance the ionic amplitude falls as \(1/\omega^2\), and the permittivity tends to \(\varepsilon_\infty\), provided the frequency remains below electronic resonances.

For a field switched on suddenly and then held constant, the undamped solution starting from rest is \(u(t)=u_0(1-\cos\omega_{\rm TO}t)\), where \(u_0\) is the static shift. The first maximum is \(2u_0\), about 0.069 Å. This requires a rise time short against the period of 83 fs: a linear ramp lasting 50 fs reaches \(1.5u_0\), and one lasting 1 ps at most \(1.03u_0\). Damping brings the displacement to \(u_0\).

## Comparison with thermal motion

For scale, treat the relative coordinate of one cell as an independent oscillator of frequency \(\omega_{\rm TO}\). This Einstein estimate replaces the full phonon spectrum by one frequency. Equal mean kinetic and potential energies give

\[
\mu\omega_{\rm TO}^2\langle x^2\rangle
=\hbar\omega_{\rm TO}\left(\langle n\rangle+\tfrac12\right),
\qquad
\langle n\rangle=\frac1{e^{\hbar\omega_{\rm TO}/k_BT}-1},
\]

and hence

\[
\langle x^2\rangle=\frac{\hbar}{2\mu\omega_{\rm TO}}
\coth\frac{\hbar\omega_{\rm TO}}{2k_BT}.
\]

The root-mean-square value is 0.066 Å from zero-point motion alone and 0.077 Å at 300 K. The field shift is about half of this. It still produces a macroscopic polarization because it has the same sign in every cell, while the fluctuations average to zero.

## How good is the linear response?

**Anharmonicity.** A rigid-ion model sizes the first nonlinear correction. Give the ions charges \(\pm Z^*e\) and a nearest-neighbour repulsion \(\phi(r)\propto e^{-(r-d)/\rho}\), where \(d=2.105\) Å is the Mg–O distance. Write \(b=-\phi'(d)\), \(Q=(Z^*e)^2/(4\pi\varepsilon_0)\), and \(M\) for the Madelung constant. The energy per formula unit is \(-MQ/r+6\phi(r)\), so equilibrium requires \(6b=MQ/d^2\).

Now move Mg by \(u\) along a cube axis. Two neighbours lie along the motion and four lie beside it. The repulsive force constant is \(2\phi''+4\phi'/d=2b/\rho-4b/d\). The Lorentz field subtracts \((Z^*e)^2/(3\varepsilon_0V)\). Requiring the total to equal \(k\) fixes \(\rho=0.291\) Å.

Inversion symmetry removes the cubic energy term. For the quartic term \(gu^4\), the two neighbours along the axis contribute \(\phi''''/12=b/(12\rho^3)\). For the other four, \(\sqrt{d^2+u^2}=d+u^2/2d-u^4/8d^3+\dots\), which contributes \(\phi''/(2d^2)-\phi'/(2d^3)\). The Coulomb part follows from the expansion of \(1/|\mathbf r-\mathbf u|\) in Legendre polynomials, summed over the O sites. Altogether,

\[
g=\frac{b}{12\rho^3}+\frac{b}{2\rho d^2}+\frac{b}{2d^3}
-Q\sum_{\rm O}\frac{P_4(\cos\theta)}{r^5}.
\]

The force balance \(ku+4gu^3=Z^*eE\) changes the shift by approximately \(-4gu^2/k\) relative to its harmonic value. Solving the model's full repulsive force with this quartic Coulomb term gives \(-0.78\%\). The model's bulk modulus is 230 GPa, against a rough 160 GPa for MgO, so this figure only indicates a size of order one percent. It holds for a field along a cube axis; the same model gives \(-0.15\%\) along [110] and \(+0.07\%\) along [111].

**Strain.** If the cell may expand uniformly, staying cubic, by a volume fraction \(\eta\) at fixed internal field, the ionic energy after minimization over \(u\) is \(-(Z^*eE)^2/2k\). Adding elastic energy with bulk modulus \(B\) gives

\[
G(\eta)=\tfrac12BV\eta^2-\frac{(Z^*eE)^2}{2k(\eta)} .
\]

Let \(\gamma=-d\ln\omega_{\rm TO}/d\ln V\). For small strain, \(1/k\) grows as \(1+2\gamma\eta\), and \(dG/d\eta=0\) yields

\[
\eta=\frac{\gamma(Z^*eE)^2}{BVk}=\frac{\gamma P_{\rm ion}E}{B}.
\]

The rigid-ion model gives \(\gamma=2.55\). With \(B=160\) GPa, \(\eta\) is about 0.09%, and the softer spring raises the shift by about 0.5%. This uniform expansion is only the smaller part of the effect. A field along a cube axis \(z\) also stretches the cell along \(z\), and in the rigid-ion model the spring is far more sensitive to that strain: \(-d\ln k/d\epsilon_{zz}\approx16.9\), against \(-d\ln k/d\epsilon_{xx}\approx-0.8\). For a film clamped in its plane by a substrate, the same minimization gives \(\epsilon_{zz}\approx16.9\,P_{\rm ion}E/(2C_{11})\). With a rough \(C_{11}=297\) GPa this is about 0.17%, and the shift rises by about 3%. A free crystal, with a rough \(C_{12}=95\) GPa, stretches by about 0.2% along the field and contracts by about 0.06% across it, and the shift rises by about 3.6%. These figures combine the model's strain sensitivity of \(k\) with rough MgO elastic constants. The model's own constants, \(C_{11}=375\) and \(C_{12}=157\) GPa, give a rise of a little over 2% for the clamped film and about 3.2% for the free crystal. All of them scale as \(E^2\) and leave out the strain dependence of \(Z^*\) and \(\varepsilon_\infty\).

Attraction between the electrodes compresses the film with a pressure \(\tfrac12\varepsilon_0\varepsilon_sE^2=42\) MPa. The stress is uniaxial, so in a clamped film it lowers the shift by about 16.9 times pressure over \(C_{11}\), or 0.24%. At fixed voltage a further \(\tfrac12P_{\rm ion}E=29\) MPa acts in the same sense, because a stretched film holds fewer dipoles per volume; together the two terms lower the shift by about 0.4%, and the fall of the field as the film thickens brings the total to about 0.6%. At 10 MV/cm the anharmonic and electrode corrections are below one percent, while relaxing the cell raises the shift by two to four percent in these estimates; field dependence of the Born charge has not been calculated.

## What a gate stack can bear

Consider a 5 nm MgO film with 5 V across it. The internal field is 10 MV/cm, an extreme value of the order at which good thin oxide films break down. The chosen wavenumber and the resulting permittivity are close to those of real MgO, whose static permittivity is roughly 10. The assumption most at risk is that the film can sustain the field.

Tunnelling is one limit. For a rough barrier \(\Phi=3.5\) eV and tunnelling mass \(m^*=0.4m_0\), where \(m_0\) is the free-electron mass, the potential falls by more than the barrier height across the film. The barrier is therefore triangular, and the semiclassical exponent at the Fermi level is

\[
\beta=\frac2\hbar\int_0^{\Phi/eE}\!\sqrt{2m^*(\Phi-eEx)}\,dx
=\frac{4\sqrt{2m^*}\,\Phi^{3/2}}{3\hbar eE}=28.3 .
\]

For a free-electron electrode at low temperature, electrons whose normal energy lies \(w\) below the Fermi level have \(m_0w/(\pi\hbar^2)\) occupied transverse states per area, including spin. Their flux per unit normal energy carries a further factor \(1/(2\pi\hbar)\). If the barrier is taken to act on the electrode's normal energy alone, then near the Fermi level the exponent is \(\beta+aw\), with \(a=d\beta/d\Phi=2\sqrt{2m^*\Phi}/(\hbar eE)\). Since \(\int_0^\infty we^{-aw}dw=1/a^2\), the current density is

\[
J\approx\frac{em_0}{2\pi^2\hbar^3}\frac{e^{-\beta}}{a^2}
=\frac{e^3E^2m_0}{16\pi^2\hbar m^*\Phi}\,e^{-\beta}
\approx6\times10^{-5}\ \mathrm{A/cm^2}.
\]

Defects are omitted, and so is image lowering of the barrier, which would raise the current about sixfold. Conserving the transverse wavevector instead would multiply the current by \(m^*/m_0\), giving about \(2\times10^{-5}\ \mathrm{A/cm^2}\). The constant mass also overstates the decay deep in the gap: replacing the local barrier height \(\varphi=\Phi-eEx\) by \(\varphi(1-\varphi/E_g)\), a two-band form with a rough gap \(E_g=7.8\) eV, lowers \(\beta\) to about 24 and raises the current about a hundredfold. The exponential makes the figure uncertain by more than an order of magnitude: a change of 0.3 eV in the barrier alters it about 40-fold, and a change of \(0.1m_0\) in the mass by a similar factor. At a given internal field the current does not enter the formula for \(u\), but charge trapped in the film would change the field itself.

An SiO\(_2\) interlayer can be more restrictive. Without interface charge, normal \(D\) is continuous, so a permittivity of 3.9 implies an interlayer field of \(10\times9.56/3.9=24.5\) MV/cm. This exceeds a rough SiO\(_2\) breakdown field of 10 MV/cm. Holding the interlayer at that limit leaves 4.1 MV/cm in the MgO and a sublattice shift of 0.014 Å. Where that limit applies, the interlayer sets the attainable displacement well before the MgO lattice leaves its linear regime. The figure scales with the assumed limit, so 15 MV/cm would allow 0.021 Å. Whether the limit holds for a very thin interlayer is not examined here; a 1 nm layer at 24.5 MV/cm carries only about 2.5 V.

## Computed values

```
Born charge number: 1.96
TO wavenumber: 400 1/cm
Field inside MgO: 10.0 MV/cm
Mg mass: 24.305 u
O mass: 15.999 u
Lattice constant (rough): 4.21 angstrom
Electronic permittivity (rough): 3.0
Film thickness: 5.0 nm
Film voltage: 5.0 V
Reduced mass: 9.648 u
Reduced mass in SI: 1.6021e-26 kg
TO angular frequency: 7.5346e+13 rad/s
Force constant: 90.95 N/m
Force per ion: 3.1403e-10 N
Relative shift in SI: 3.4527e-12 m
Relative shift: 0.0345 angstrom
Mg share along field: 0.0137 angstrom
O share against field: 0.0208 angstrom
Mg-O distance: 2.105 angstrom
Shift / Mg-O distance: 1.64 %
Formula-unit volume: 18.65 angstrom^3
Ionic polarization: 5.81 uC/cm2
Electronic polarization: 1.77 uC/cm2
Ionic part of permittivity: 6.56
Static permittivity: 9.56
LO wavenumber: 714 1/cm
Wrong: extra Lorentz factor: 0.1331 angstrom
Wrong: LO frequency: 0.0108 angstrom
Shift if field is external: 0.0036 angstrom
Dipole model: bare ion charge: 1.20 e
Dipole model: short-range spring: 215.0 N/m
Dipole model: Born charge: 2.014 e
Dipole model: TO wavenumber: 397.5 1/cm
Dipole model: shift solved: 0.03593 angstrom
Dipole model: shift by formula: 0.03593 angstrom
Repulsion decay length: 0.291 angstrom
Rigid-ion bulk modulus: 230 GPa
Input bulk modulus (rough): 160 GPa
Anharmonic change of shift: -0.78 %
Model TO Gruneisen parameter: 2.55
Field-induced volume strain: 0.093 %
Strain change of shift: 0.48 %
Electrode pressure: 42.3 MPa
Pressure effect on shift, size: 0.13 %
Temperature: 300 K
Zero-point rms, Einstein: 0.066 angstrom
Thermal rms, Einstein: 0.077 angstrom
Tunnel barrier (rough): 3.5 eV
Tunnel mass (rough): 0.4 m0
Tunnel exponent: 28.3
Tunnel current density: 5.7e-05 A/cm2
SiO2 permittivity (rough): 3.9
SiO2 breakdown field (rough): 10 MV/cm
SiO2 field in the stack: 24.5 MV/cm
MgO field at SiO2 limit: 4.1 MV/cm
Shift at SiO2 limit: 0.0141 angstrom
```
